# Coherent proton transfer time from the tunnelling splitting of malonaldehyde: a numerical check

```python
"""
Result under test: a symmetric two-state molecule with full energy gap
Delta = h*c*nu, prepared in its left-localised state, first reaches the right
state at t = h/(2*Delta) = 1/(2*c*nu).  For nu = 21.6 cm^-1, t is about 0.77 ps.

Symbols: nu = gap as a wavenumber; Omega = Delta/hbar; bias = left-right energy
difference; gamma = decay rate of left-right coherence; q = Boltzmann factor.
The result is tested by matrix propagation and by a wave packet in a double well.
The double well is a one-dimensional model, not a molecular potential surface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh
from scipy.optimize import brentq, minimize_scalar

PS = 1e-12
SIGMA_X = np.array([[0, 1], [1, 0]], dtype=complex)
SIGMA_Z = np.diag([1.0, -1.0]).astype(complex)
IDENTITY = np.eye(2)


def angular_frequency(wavenumber_cm):
    """Energy h*c*nu divided by hbar, in rad/ps."""
    energy_joule = const.h * const.c * 100 * wavenumber_cm
    return energy_joule / const.hbar * PS


def transfer_time(wavenumber_cm):
    """Derived half-period in ps."""
    return 1 / (2 * const.c * 100 * wavenumber_cm) / PS


def hamiltonian(gap_cm, bias_cm=0.0):
    """Two-state Hamiltonian divided by hbar, basis (left, right)."""
    return (0.5 * angular_frequency(bias_cm) * SIGMA_Z
            - 0.5 * angular_frequency(gap_cm) * SIGMA_X)


def right_probability(time_ps, ham, gamma=0.0):
    """Density-matrix propagation from the left state."""
    liouvillian = -1j * (np.kron(ham, IDENTITY) - np.kron(IDENTITY, ham.T))
    liouvillian += 0.5 * gamma * (np.kron(SIGMA_Z, SIGMA_Z) - np.eye(4))
    start = np.array([1, 0, 0, 0], dtype=complex)
    return (expm(liouvillian * time_ps) @ start)[3].real


def first_maximum(ham, gamma=0.0):
    found = minimize_scalar(lambda t: -right_probability(t, ham, gamma),
                            bounds=(0.1, 1.3), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, -found.fun


# ---------------- symmetric two-state model ----------------
nu = 21.6
omega = angular_frequency(nu)
t_transfer = transfer_time(nu)
ham = hamiltonian(nu)
levels = np.linalg.eigvalsh(ham)
assert abs((levels[1] - levels[0]) / omega - 1) < 1e-12
t_found, p_found = first_maximum(ham)
assert abs(t_found / t_transfer - 1) < 1e-5
assert abs(p_found - 1) < 1e-9
for t in np.linspace(0, 2 * t_transfer, 17):
    assert abs(right_probability(t, ham) - np.sin(omega * t / 2)**2) < 1e-10
assert right_probability(2 * t_transfer, ham) < 1e-10
t_sample = 0.2
p_sample = right_probability(t_sample, ham)

# A coupling equal to nu, instead of nu/2, shows the factor-of-two mistake.
t_mistake, _ = first_maximum(2 * ham)
assert abs(t_mistake / t_transfer - 0.5) < 1e-5
t_low_nu, t_high_nu = transfer_time(nu - 0.05), transfer_time(nu + 0.05)
spread = (t_low_nu - t_high_nu) / t_transfer
assert abs(spread / (0.1 / nu) - 1) < 1e-4

# ---------------- thermal mixture has no net transfer ----------------
temperature = 400.0
kt_cm = const.k * temperature / (const.h * const.c * 100)
kt_rad = angular_frequency(kt_cm)
rho = expm(-ham / kt_rad)
rho /= np.trace(rho)
for t in (0.2, t_transfer, 1.1):
    step = expm(-1j * ham * t)
    assert abs((step @ rho @ step.conj().T)[1, 1].real - 0.5) < 1e-12
upper_population = np.linalg.eigvalsh(rho)[0]

# ---------------- double well, internally in atomic units ----------------
HARTREE_CM = const.value("hartree-inverse meter relationship") / 100
BOHR_NM = const.value("Bohr radius") * 1e9
AU_TIME_PS = const.value("atomic unit of time") / PS
mass = const.value("proton-electron mass ratio")
half_distance_nm = 0.035
a = half_distance_nm / BOHR_NM


def make_grid(points):
    half_box = 1.8
    dx = 2 * half_box / points
    return (np.arange(points) + 0.5) * dx - half_box, dx


def well(x, barrier_cm):
    return barrier_cm / HARTREE_CM * ((x / a)**2 - 1)**2


def well_states(barrier_cm, points=64):
    """Sinc-basis diagonalisation of the double-well Hamiltonian."""
    x, dx = make_grid(points)
    index = np.arange(points)
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
    kinetic = kinetic * np.where(diff % 2 == 0, 1, -1) / (2 * mass * dx**2)
    return eigh(kinetic + np.diag(well(x, barrier_cm)))


def well_gap(barrier_cm, points=64):
    energy, _ = well_states(barrier_cm, points)
    return (energy[1] - energy[0]) * HARTREE_CM


barrier = brentq(lambda b: well_gap(b) - nu, 1500, 8000, xtol=1e-9)
assert abs(well_gap(barrier, 96) / nu - 1) < 1e-4
energy, states = well_states(barrier)
energy_cm = energy * HARTREE_CM
assert energy_cm[1] < barrier
x, dx = make_grid(64)
right = x > 0
left_state = (states[:, 0] + states[:, 1]) / np.sqrt(2)
if np.sum(left_state[right]**2) > 0.5:
    left_state = (states[:, 0] - states[:, 1]) / np.sqrt(2)
tail = np.sum(left_state[right]**2)

# Gaussian ground state of the harmonic approximation to the left well.
omega_well = np.sqrt(8 * barrier / HARTREE_CM / (mass * a**2))
gaussian = np.exp(-0.5 * mass * omega_well * (x + a)**2)
gaussian /= np.linalg.norm(gaussian)
coefficients = states.T @ gaussian
pair_weight = np.sum(coefficients[:2]**2)

# Split-operator propagation uses the potential and kinetic energy directly.
dt = 1.0
stride = 50
momentum = 2 * np.pi * np.fft.fftfreq(len(x), dx)
half_v = np.exp(-0.5j * dt * well(x, barrier))[:, None]
full_t = np.exp(-1j * dt * momentum**2 / (2 * mass))[:, None]
one_step = half_v * np.fft.ifft(
    full_t * np.fft.fft(half_v * np.eye(len(x)), axis=0), axis=0)
many_steps = np.linalg.matrix_power(one_step, stride)
packets = np.column_stack([left_state, gaussian]).astype(complex)
count = int(1.6 * t_transfer / AU_TIME_PS / (dt * stride))
times = np.arange(count + 1) * dt * stride * AU_TIME_PS
history = np.empty((count + 1, 2))
for i in range(count + 1):
    history[i] = np.sum(abs(packets[right])**2, axis=0)
    packets = many_steps @ packets

prediction = tail + (1 - 2 * tail) * np.sin(omega * times / 2)**2
assert np.max(abs(history[:, 0] - prediction)) < 5e-3
shifted = history[:, 0] - 0.5
cross = np.where(shifted[:-1] * shifted[1:] < 0)[0]
assert len(cross) == 2
crossing_times = [times[i] - shifted[i] * (times[i + 1] - times[i])
                  / (shifted[i + 1] - shifted[i]) for i in cross]
t_packet = np.mean(crossing_times)  # midpoint of the stay on the right
assert abs(t_packet / t_transfer - 1) < 2e-3
near = abs(times - t_transfer) < 0.02
gauss_low, gauss_high = history[near, 1].min(), history[near, 1].max()
for i in np.where(near)[0][::5]:
    phase = np.exp(-1j * energy * times[i] / AU_TIME_PS)
    expanded = states @ (phase * coefficients)
    assert abs(np.sum(abs(expanded[right])**2) - history[i, 1]) < 0.03

# ---------------- bias between left and right ----------------
bias = 10.0
p_bias = nu**2 / (nu**2 + bias**2)
t_bias = transfer_time(np.hypot(nu, bias))
t_check, p_check = first_maximum(hamiltonian(nu, bias))
assert abs(t_check / t_bias - 1) < 1e-5 and abs(p_check - p_bias) < 1e-9

# ---------------- loss of coherence ----------------
coherence_time = 1.0
gamma = 1 / coherence_time
omega_damped = np.sqrt(omega**2 - gamma**2 / 4)
t_damped = np.pi / omega_damped
p_damped = (1 + np.exp(-np.pi * gamma / (2 * omega_damped))) / 2
t_check, p_check = first_maximum(ham, gamma)
assert abs(t_check / t_damped - 1) < 1e-5 and abs(p_check - p_damped) < 1e-9

# Gas collisions: every collision is assumed to destroy the coherence.
pressure_torr = 1.0
cross_section_nm2 = 1.0
molar_mass = 3 * 12.011 + 4 * 1.008 + 2 * 15.999
molecule_mass = molar_mass * const.atomic_mass
speed = np.sqrt(16 * const.k * temperature / (np.pi * molecule_mass))
beta = molecule_mass / 2 / (2 * const.k * temperature)
speed_check = quad(lambda v: 4 * np.pi * (beta / np.pi)**1.5 * v**3
                   * np.exp(-beta * v**2), 0, 5000, points=[300, 1000])[0]
assert abs(speed_check / speed - 1) < 1e-7
density = pressure_torr * const.torr / (const.k * temperature)
collision_rate = density * cross_section_nm2 * 1e-18 * speed
gamma_gas = collision_rate * PS
gas_loss = -np.expm1(-np.pi * gamma_gas
                     / (2 * np.sqrt(omega**2 - gamma_gas**2 / 4))) / 2
assert gas_loss < 1e-3

# ---------------- warm soft vibration ----------------
soft_mode = 300.0
q = np.exp(-soft_mode / kt_cm)
p_warm = 1 / (1 + q)
numbers = np.arange(150)
weights = np.exp(-numbers * soft_mode / kt_cm)
weights /= weights.sum()
warm_sum = sum(w * right_probability(t_transfer, hamiltonian((n + 1) * nu))
               for n, w in zip(numbers, weights))
assert abs(warm_sum - p_warm) < 1e-8

# ---------------- printed values ----------------
print(f"Given full splitting: {nu:.1f} cm^-1")
print(f"Splitting frequency Delta/h: {omega / (2 * np.pi):.4f} THz")
print(f"Angular frequency Omega: {omega:.4f} rad/ps")
print(f"Coupling magnitude Delta/2: {nu / 2:.1f} cm^-1")
print(f"Left-to-right transfer time: {t_transfer:.4f} ps")
print(f"Same time in atomic units: {t_transfer / AU_TIME_PS:.0f} a.u.")
print(f"Full return period: {2 * t_transfer:.4f} ps")
print(f"Time if gap is mistaken for coupling: {t_mistake:.4f} ps")
print(f"Time for splitting {nu - 0.05:.2f} cm^-1: {t_low_nu:.4f} ps")
print(f"Time for splitting {nu + 0.05:.2f} cm^-1: {t_high_nu:.4f} ps")
print(f"Right probability at {t_sample:.1f} ps: {p_sample:.4f}")
print("Double-well model")
print(f"Distance between minima: {2 * half_distance_nm:.3f} nm")
print(f"Fitted effective barrier: {barrier:.0f} cm^-1")
print(f"Lowest level above well bottom: {energy_cm[0]:.0f} cm^-1")
print(f"Third level above lowest: {energy_cm[2] - energy_cm[0]:.0f} cm^-1")
print(f"Splitting of second pair: {energy_cm[3] - energy_cm[2]:.0f} cm^-1")
print(f"Tail of left state beyond midpoint: {tail:.4f}")
print(f"Wave-packet transfer time: {t_packet:.4f} ps")
print(f"Gaussian weight in lowest pair: {pair_weight:.4f}")
print(f"Gaussian right probability at sampled times within 0.02 ps of transfer time: "
      f"{gauss_low:.3f} to {gauss_high:.3f}")
print("Neglected effects")
print(f"Temperature: {temperature:.0f} K; kT/(hc): {kt_cm:.1f} cm^-1")
print(f"Thermal population of upper tunnelling level: {upper_population:.4f}")
print(f"Bias: {bias:.1f} cm^-1; maximum transfer: {p_bias:.4f}")
print(f"Time of maximum with bias: {t_bias:.4f} ps")
print(f"Chosen coherence time: {coherence_time:.1f} ps")
print(f"Maximum transfer with this dephasing: {p_damped:.4f}")
print(f"Time of maximum with this dephasing: {t_damped:.4f} ps")
print(f"Gas pressure: {pressure_torr:.1f} Torr")
print(f"Collision cross-section: {cross_section_nm2:.1f} nm^2")
print(f"Mean relative speed: {speed:.0f} m/s")
print(f"Mean time between collisions: {1e9 / collision_rate:.1f} ns")
print(f"Transfer lost to gas collisions: {gas_loss:.2e}")
print(f"Soft-mode wavenumber: {soft_mode:.0f} cm^-1")
print(f"Soft-mode Boltzmann factor q: {q:.4f}")
print(f"Fraction with soft mode excited: {1 - weights[0]:.4f}")
print(f"Mean transfer with warm soft mode: {p_warm:.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
Given full splitting: 21.6 cm^-1
Splitting frequency Delta/h: 0.6476 THz
Angular frequency Omega: 4.0687 rad/ps
Coupling magnitude Delta/2: 10.8 cm^-1
Left-to-right transfer time: 0.7721 ps
Same time in atomic units: 31921 a.u.
Full return period: 1.5443 ps
Time if gap is mistaken for coupling: 0.3861 ps
Time for splitting 21.55 cm^-1: 0.7739 ps
Time for splitting 21.65 cm^-1: 0.7704 ps
Right probability at 0.2 ps: 0.1566
Double-well model
Distance between minima: 0.070 nm
Fitted effective barrier: 3351 cm^-1
Lowest level above well bottom: 1263 cm^-1
Third level above lowest: 1911 cm^-1
Splitting of second pair: 498 cm^-1
Tail of left state beyond midpoint: 0.0014
Wave-packet transfer time: 0.7721 ps
Gaussian weight in lowest pair: 0.9570
Gaussian right probability at sampled times within 0.02 ps of transfer time: 0.967 to 0.996
Neglected effects
Temperature: 400 K; kT/(hc): 278.0 cm^-1
Thermal population of upper tunnelling level: 0.4806
Bias: 10.0 cm^-1; maximum transfer: 0.8235
Time of maximum with bias: 0.7007 ps
Chosen coherence time: 1.0 ps
Maximum transfer with this dephasing: 0.8389
Time of maximum with this dephasing: 0.7780 ps
Gas pressure: 1.0 Torr
Collision cross-section: 1.0 nm^2
Mean relative speed: 485 m/s
Mean time between collisions: 85.4 ns
Transfer lost to gas collisions: 2.26e-06
Soft-mode wavenumber: 300 cm^-1
Soft-mode Boltzmann factor q: 0.3399
Fraction with soft mode excited: 0.3399
Mean transfer with warm soft mode: 0.7463
ALL CHECKS PASSED
```
